# Transfer length and resistance of a finite planar contact, derived two ways: a numerical check

```python
"""
Result under test: a planar contact of length L and width W on a thin layer has
    R_c = (R_s * L_T / W) * coth(L / L_T),    L_T = sqrt(rho_c / R_s).
R_s   : sheet resistance of the layer under the contact (ohm per square)
rho_c : specific contact resistivity of the interface
L_T   : transfer length;  R_c : resistance from the front edge to the metal
x     : distance from the front edge;  t : layer thickness
Current I0 enters the layer at x = 0; the metal is at zero potential.
Independent roads: a discrete resistor ladder (Ohm and Kirchhoff only), and
a two-dimensional conduction calculation for a layer of finite thickness.
Internal units: micrometre, ohm, ampere, volt.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

R_s = 100.0
rho_c_cm = 1.0e-6                 # ohm cm^2
rho_c = rho_c_cm * 1.0e8          # ohm um^2
W = 10.0
L_example = 1.5
I0 = 1.0e-3
L_T = np.sqrt(rho_c / R_s)


def contact_resistance(length, resistivity=rho_c):
    transfer = np.sqrt(resistivity / R_s)
    return R_s * transfer / W / np.tanh(length / transfer)


def potential(x, length):
    return (R_s * L_T * I0 / W * np.cosh((length - x) / L_T)
            / np.sinh(length / L_T))


def layer_current(x, length):
    return I0 * np.sinh((length - x) / L_T) / np.sinh(length / L_T)


def heat_parts(length):
    """Layer and interface heat divided by I0^2, from the derived formulas."""
    u = length / L_T
    a, b = 1 / np.tanh(u), u / np.sinh(u)**2
    return R_s * L_T / (2 * W) * np.array([a - b, a + b])


def ladder(length, cells=3000):
    """Solve Kirchhoff's current law for a chain of small resistors."""
    h = length / cells
    series_g = W / (R_s * h)
    shunt_g = W * h / rho_c
    band = np.zeros((3, cells))
    band[0, 1:] = -series_g
    band[2, :-1] = -series_g
    band[1] = 2 * series_g + shunt_g
    band[1, 0] -= series_g
    band[1, -1] -= series_g
    source = np.zeros(cells)
    source[0] = I0
    v = solve_banded((1, 1), band, source)
    x_nodes = (np.arange(cells) + 0.5) * h
    x_faces = np.arange(cells + 1) * h
    i_faces = I0 - np.concatenate(([0.0], np.cumsum(shunt_g * v)))
    resistance = v[0] / I0 + R_s * h / (2 * W)
    layer_heat = (np.sum(i_faces[1:-1]**2) / series_g
                  + I0**2 * R_s * h / (2 * W))
    interface_heat = np.sum(shunt_g * v**2)
    heat = np.array([layer_heat, interface_heat]) / I0**2
    return dict(R=resistance, x=x_nodes, v=v, xf=x_faces, i=i_faces, heat=heat)


def path_laplacian(n):
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    return diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])


def thick_layer_resistance(t, length, ny=16):
    """Two-dimensional conduction; the open access strip is subtracted."""
    h = t / ny
    n_access = 3 * ny
    n_contact = int(round(length / h))
    assert abs(n_contact * h - length) < 1e-9
    nx = n_access + n_contact
    bulk_rho = R_s * t
    matrix = (W / bulk_rho) * (kron(path_laplacian(nx), identity(ny))
                               + kron(identity(nx), path_laplacian(ny)))
    to_metal = np.zeros((nx, ny))
    to_metal[n_access:, -1] = W * h / (rho_c + bulk_rho * h / 2)
    source = np.zeros((nx, ny))
    source[0, :] = I0 / ny
    v = spsolve((matrix + diags(to_metal.ravel())).tocsc(), source.ravel())
    v = v.reshape(nx, ny)
    entrance = v[0].mean() + (I0 / ny) * bulk_rho / (2 * W)
    return entrance / I0 - R_s * n_access * h / W


# The coth law, the profiles and the heat division against the ladder
lengths = [0.2, 0.5, 1.0, 1.5, 3.0, 5.0]
ladders = {length: ladder(length) for length in lengths}
for length, net in ladders.items():
    assert abs(net["R"] / contact_resistance(length) - 1) < 1e-5
    v_scale = potential(0.0, length)
    assert np.max(np.abs(net["v"] - potential(net["x"], length))) < 1e-5 * v_scale
    assert np.max(np.abs(net["i"] - layer_current(net["xf"], length))) < 1e-5 * I0
    assert np.allclose(net["heat"], heat_parts(length), rtol=1e-4, atol=0)

# Short contact: the sheet term with factor 1/3 is needed and sufficient
short = 0.2
naive_short = rho_c / (short * W)
sheet_third = R_s * short / (3 * W)
R_short = ladders[short]["R"]
assert abs((naive_short + sheet_third) / R_short - 1) < 1e-4
assert abs(naive_short / R_short - 1) > 1e-2
assert abs(ladders[short]["heat"][0] / sheet_third - 1) < 0.02

# Long contact: floor, current transfer and the one-percent length
floor = np.sqrt(R_s * rho_c) / W
long_net = ladder(12.0)
assert abs(long_net["R"] / floor - 1) < 1e-5
long_fraction = 1 - np.interp(L_T, long_net["xf"], long_net["i"]) / I0
assert abs(long_fraction - (1 - np.exp(-1))) < 1e-5
L_one_percent = 0.5 * L_T * np.log(1 + 2 / 0.01)
excess = ladder(L_one_percent)["R"] / long_net["R"] - 1
assert abs(excess - 0.01) < 2e-5

# Finite thickness: size and quadratic scaling of the error
R_example = contact_resistance(L_example)
thick = {}
for t in (0.2, 0.4):
    R_2d = thick_layer_resistance(t, L_example)
    R_corrected = contact_resistance(L_example, rho_c + R_s * t**2 / 3)
    assert R_2d > R_example
    assert abs(R_2d - R_corrected) < 0.25 * (R_2d - R_example)
    thick[t] = (R_2d, R_corrected, R_2d / R_example - 1)
error_ratio = thick[0.4][2] / thick[0.2][2]
assert 3.4 < error_ratio < 4.4

# Worked example
net = ladders[L_example]
fraction = 1 - layer_current(L_T, L_example) / I0
assert abs(1 - np.interp(L_T, net["xf"], net["i"]) / I0 - fraction) < 1e-5
assert fraction > long_fraction
heat = heat_parts(L_example)
naive = rho_c / (L_example * W)

print(f"Sheet resistance R_s = {R_s:.0f} ohm per square")
print(f"Specific contact resistivity rho_c = {rho_c_cm:.1e} ohm cm^2")
print(f"Contact width W = {W:.1f} um, length L = {L_example:.1f} um")
print(f"Current I0 = {I0*1e3:.1f} mA")
print(f"Transfer length L_T = {L_T:.3f} um = {L_T*1e-4:.3e} cm")
print(f"L/L_T = {L_example/L_T:.3f}")
print(f"coth(L/L_T) = {1/np.tanh(L_example/L_T):.4f}")
print(f"sinh(L/L_T) = {np.sinh(L_example/L_T):.4f}")
print(f"R_s L_T/W = {R_s*L_T/W:.3f} ohm")
print(f"Contact resistance R_c, formula = {R_example:.4f} ohm")
print(f"Contact resistance R_c, ladder = {net['R']:.4f} ohm")
print(f"Naive rho_c/(L W) = {naive:.4f} ohm")
print(f"Naive value / R_c = {naive/R_example:.4f}")
print(f"Long-contact floor = {floor:.4f} ohm")
print(f"Front potential V(0) = {potential(0.0, L_example)*1e3:.3f} mV")
print(f"Far-end potential V(L) = {potential(L_example, L_example)*1e3:.3f} mV")
print(f"Far-end V(L)/I0 = {potential(L_example, L_example)/I0:.3f} ohm")
print(f"Fraction crossing within first L_T, L = 1.5 um: {fraction:.4f}")
print(f"Same fraction, long contact (ladder): {long_fraction:.4f}")
print(f"Layer heat / I0^2 = {heat[0]:.4f} ohm")
print(f"Interface heat / I0^2 = {heat[1]:.4f} ohm")
print(f"Layer share of heat = {100*heat[0]/heat.sum():.2f} percent")
print(f"Length for R_c 1 percent above floor = {L_one_percent:.3f} um")
print(f"Ladder excess at that length = {100*excess:.3f} percent")
print("L (um) | R_c formula (ohm) | R_c ladder (ohm) | rho_c/(L W) (ohm)")
for length in lengths:
    print(f"{length:.1f} | {contact_resistance(length):.4f} | "
          f"{ladders[length]['R']:.4f} | {rho_c/(length*W):.4f}")
print(f"Short contact L = {short:.1f} um: R_s L/(3W) = {sheet_third:.4f} ohm")
print(f"Short contact two-term sum = {naive_short+sheet_third:.4f} ohm")
print(f"Short contact layer heat / I0^2 = {ladders[short]['heat'][0]:.4f} ohm")
print("Finite thickness, L = 1.5 um, R_s fixed:")
print("t (um) | R_c 2D (ohm) | R_c corrected (ohm) | 2D excess (percent)")
for t, (R_2d, R_corrected, error) in thick.items():
    print(f"{t:.1f} | {R_2d:.4f} | {R_corrected:.4f} | {100*error:.3f}")
print(f"Ratio of the two excesses = {error_ratio:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
Sheet resistance R_s = 100 ohm per square
Specific contact resistivity rho_c = 1.0e-06 ohm cm^2
Contact width W = 10.0 um, length L = 1.5 um
Current I0 = 1.0 mA
Transfer length L_T = 1.000 um = 1.000e-04 cm
L/L_T = 1.500
coth(L/L_T) = 1.1048
sinh(L/L_T) = 2.1293
R_s L_T/W = 10.000 ohm
Contact resistance R_c, formula = 11.0479 ohm
Contact resistance R_c, ladder = 11.0479 ohm
Naive rho_c/(L W) = 6.6667 ohm
Naive value / R_c = 0.6034
Long-contact floor = 10.0000 ohm
Front potential V(0) = 11.048 mV
Far-end potential V(L) = 4.696 mV
Far-end V(L)/I0 = 4.696 ohm
Fraction crossing within first L_T, L = 1.5 um: 0.7553
Same fraction, long contact (ladder): 0.6321
Layer heat / I0^2 = 3.8697 ohm
Interface heat / I0^2 = 7.1782 ohm
Layer share of heat = 35.03 percent
Length for R_c 1 percent above floor = 2.652 um
Ladder excess at that length = 1.000 percent
L (um) | R_c formula (ohm) | R_c ladder (ohm) | rho_c/(L W) (ohm)
0.2 | 50.6649 | 50.6649 | 50.0000
0.5 | 21.6395 | 21.6395 | 20.0000
1.0 | 13.1304 | 13.1304 | 10.0000
1.5 | 11.0479 | 11.0479 | 6.6667
3.0 | 10.0497 | 10.0497 | 3.3333
5.0 | 10.0009 | 10.0009 | 2.0000
Short contact L = 0.2 um: R_s L/(3W) = 0.6667 ohm
Short contact two-term sum = 50.6667 ohm
Short contact layer heat / I0^2 = 0.6631 ohm
Finite thickness, L = 1.5 um, R_s fixed:
t (um) | R_c 2D (ohm) | R_c corrected (ohm) | 2D excess (percent)
0.2 | 11.1405 | 11.1435 | 0.838
0.4 | 11.4059 | 11.4296 | 3.241
Ratio of the two excesses = 3.865
ALL CHECKS PASSED
```
